# Choosing the Absorption Coefficient That Best Exposes the Bottom of a Resist: test program

```python
"""
Result under test: a resist film of thickness D receives a fixed dose F0
at normal incidence, without reflections, scattering or bleaching.
The absorbed energy density at its bottom,
    w(D) = alpha * F0 * exp(-alpha * D),
is largest over alpha when alpha = 1/D, with the value F0 / (e * D).

Symbols: alpha = natural-logarithm absorption coefficient,
x = alpha * D (dimensionless), kappa = imaginary part of the refractive
index, wavelength = vacuum wavelength. Internal units are SI.
The tests use a film cut into thin layers with energy bookkeeping only;
the exponential law is not used in that layer model.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar

thickness = 0.5e-6        # m
dose = 200.0              # J/m^2, equal to 20 mJ/cm^2
wavelength = 250e-9       # m
N_LAYERS = 4000


def bottom_density(alpha):
    """Derived formula, J/m^3."""
    return alpha * dose * np.exp(-alpha * thickness)


def layer_model(alpha):
    """Absorbed energy density in every layer and the transmitted dose.

    Each layer absorbs alpha * h times the mean of the doses entering
    and leaving it; what is absorbed is missing from the next layer.
    """
    alpha = np.atleast_1d(np.asarray(alpha, dtype=float))
    h = thickness / N_LAYERS
    passing = np.full(alpha.shape, dose)
    density = np.empty((N_LAYERS, alpha.size))
    for j in range(N_LAYERS):
        leaving = passing * (1 - alpha * h / 2) / (1 + alpha * h / 2)
        density[j] = (passing - leaving) / h
        passing = leaving
    return density, passing


def best_x(layer_index):
    """Value of alpha * D that maximizes absorption in one layer."""
    found = minimize_scalar(
        lambda x: -layer_model(x / thickness)[0][layer_index, 0] / dose
        * thickness,
        bounds=(0.05, 8.0), method="bounded", options={"xatol": 1e-7})
    return found.x


# Bottom density, transmission and top density against the layer model.
# The layer value is an average over a layer of finite thickness, which
# gives a relative error of about x / (2 * N_LAYERS), at most 5e-4 here.
x_table = np.array([0.25, 0.5, 1.0, 2.0, 4.0])
alpha_table = x_table / thickness
profile, transmitted = layer_model(alpha_table)
assert np.allclose(profile[-1], bottom_density(alpha_table), rtol=1e-3)
assert np.allclose(profile[0], alpha_table * dose, rtol=1e-3)
assert np.allclose(transmitted / dose, np.exp(-x_table), rtol=1e-5)

# The bottom is the least exposed place for every alpha in the table.
assert np.all(np.argmin(profile, axis=0) == N_LAYERS - 1)

# Numerical search for the best absorption at the bottom and at half depth.
x_best_bottom = best_x(N_LAYERS - 1)
x_best_half = best_x(N_LAYERS // 2 - 1)
assert abs(x_best_bottom - 1.0) < 5e-4
assert abs(x_best_half - 2.0) < 2e-3

# Wide scan: one single peak, so the maximum is global on this range.
x_scan = np.geomspace(0.01, 20.0, 401)
scan = layer_model(x_scan / thickness)[0][-1]
peak = int(np.argmax(scan))
assert abs(x_scan[peak] - 1.0) < 0.03
assert np.all(np.diff(scan[:peak + 1]) > 0)
assert np.all(np.diff(scan[peak:]) < 0)

# Properties at the optimum, from the layer model.
alpha_opt = 1.0 / thickness
w_max = dose / (np.e * thickness)
profile_opt, transmitted_opt = layer_model(alpha_opt)
absorbed_fraction = profile_opt[:, 0].mean() * thickness / dose
assert abs(profile_opt[-1, 0] / w_max - 1) < 5e-4
assert abs(absorbed_fraction - (1 - np.exp(-1))) < 1e-5
assert abs(profile_opt[0, 0] / profile_opt[-1, 0] - np.e) < 2e-3
absorbance_10 = -np.log10(transmitted_opt[0] / dose)
assert abs(absorbance_10 - 1 / np.log(10)) < 1e-5

# Cost of a wrong alpha: curvature at the peak and two finite errors.
step = 0.05
w_three = layer_model(np.array([1 - step, 1, 1 + step]) / thickness)[0][-1]
curvature = (w_three[0] - 2 * w_three[1] + w_three[2]) / step**2 / w_three[1]
assert abs(curvature + 1) < 3e-3     # finite step contributes about 6e-4
r_error = np.array([0.8, 1.2])
relative = r_error * np.exp(1 - r_error)
w_error = layer_model(r_error / thickness)[0][-1]
assert np.allclose(w_error / profile_opt[-1, 0], relative, rtol=5e-4)

# Optical constant: Maxwell dissipation divided by Poynting flux is alpha.
kappa_opt = wavelength / (4 * np.pi * thickness)
for n_real in (1.4, 1.7):
    index = n_real + 1j * kappa_opt
    omega = 2 * np.pi * const.c / wavelength
    e_field = 1.0 + 0.0j
    h_field = index * e_field / (const.mu_0 * const.c)
    heat = 0.5 * omega * const.epsilon_0 * (index**2).imag * abs(e_field)**2
    flux = 0.5 * (e_field * np.conj(h_field)).real
    assert abs(heat / flux / alpha_opt - 1) < 1e-8

# Worked example.
to_J_cm3 = 1e-6
w_max_eV_nm3 = w_max / const.e * 1e-27
print(f"Film thickness D: {thickness * 1e6:.2f} um")
print(f"Incident dose F0: {dose * 0.1:.1f} mJ/cm^2")
print(f"Vacuum wavelength: {wavelength * 1e9:.0f} nm")
print(f"Optimal alpha = 1/D: {alpha_opt * 1e-6:.3f} 1/um")
print(f"Optimal kappa: {kappa_opt:.4f} (dimensionless)")
print(f"Largest bottom energy density: {w_max * to_J_cm3:.1f} J/cm^3")
print(f"The same, converted: {w_max_eV_nm3:.3f} eV/nm^3")
print(f"Top energy density at optimum: {alpha_opt*dose*to_J_cm3:.1f} J/cm^3")
print(f"Top/bottom ratio at optimum: {np.e:.3f} (dimensionless)")
print(f"Transmitted fraction at optimum: {transmitted_opt[0] / dose:.4f}")
print(f"Absorbed fraction at optimum: {absorbed_fraction:.4f}")
print(f"Base-ten absorbance at optimum: {absorbance_10:.4f}")
print("Table: alpha*D | alpha (1/um) | transmitted fraction |"
      " top (J/cm^3) | bottom (J/cm^3)")
for x, a in zip(x_table, alpha_table):
    print(f"  {x:5.2f} | {a * 1e-6:5.2f} | {np.exp(-x):.4f} |"
          f" {a * dose * to_J_cm3:7.1f} | {bottom_density(a) * to_J_cm3:6.1f}")
print(f"Layer model, number of layers: {N_LAYERS}")
print(f"Layer model, best alpha*D for the bottom: {x_best_bottom:.4f}")
print(f"Layer model, best alpha*D for half depth: {x_best_half:.4f}")
print(f"Layer model, scaled curvature at the peak: {curvature:.4f}")
print(f"Bottom density / maximum, alpha 20 % too low: {relative[0]:.4f}")
print(f"Bottom density / maximum, alpha 20 % too high: {relative[1]:.4f}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Film thickness D: 0.50 um
Incident dose F0: 20.0 mJ/cm^2
Vacuum wavelength: 250 nm
Optimal alpha = 1/D: 2.000 1/um
Optimal kappa: 0.0398 (dimensionless)
Largest bottom energy density: 147.2 J/cm^3
The same, converted: 0.918 eV/nm^3
Top energy density at optimum: 400.0 J/cm^3
Top/bottom ratio at optimum: 2.718 (dimensionless)
Transmitted fraction at optimum: 0.3679
Absorbed fraction at optimum: 0.6321
Base-ten absorbance at optimum: 0.4343
Table: alpha*D | alpha (1/um) | transmitted fraction | top (J/cm^3) | bottom (J/cm^3)
   0.25 |  0.50 | 0.7788 |   100.0 |   77.9
   0.50 |  1.00 | 0.6065 |   200.0 |  121.3
   1.00 |  2.00 | 0.3679 |   400.0 |  147.2
   2.00 |  4.00 | 0.1353 |   800.0 |  108.3
   4.00 |  8.00 | 0.0183 |  1600.0 |   29.3
Layer model, number of layers: 4000
Layer model, best alpha*D for the bottom: 1.0001
Layer model, best alpha*D for half depth: 2.0005
Layer model, scaled curvature at the peak: -1.0006
Bottom density / maximum, alpha 20 % too low: 0.9771
Bottom density / maximum, alpha 20 % too high: 0.9825
ALL CHECKS PASSED
```
